# Oscillator strengths from the second subband of an infinite well: verification in Python

```python
# RESULT UNDER TEST
# Infinite well, width L, effective mass m: the signed oscillator strength
#   f(n->k) = (2 m / hbar^2) (E_k - E_n) |z_kn|^2
# equals 64 n^2 k^2 / (pi^2 (k^2-n^2)^3) for n+k odd, else zero.
# Thus f(2->3) = 1.87, while the sum over every k, including the negative
# downward term k=1, is one.
# Symbols: E_n subband energy, z_kn dipole length, q wave number of a push.
# Units inside: nm, eV; masses are relative to the free-electron mass.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy

pi = np.pi
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/(2 m0), eV nm^2
HC = const.h * const.c / const.e * 1e6                # eV micrometre

# Rough typical values for a GaAs well between AlGaAs barriers
L, mass = 15.0, 0.067
barrier, barrier_mass = 0.30, 0.095
field_kv_cm, gap, permittivity = 50.0, 1.42, 12.9
sheet_density_cm2, temperature = 1e11, 300.0


def strength_formula(n, k):
    if (n + k) % 2 == 0:
        return 0.0
    return 64 * n**2 * k**2 / (pi**2 * (k**2 - n**2)**3)


def dipole_formula(n, k, width):
    return -8 * width * n * k / (pi**2 * (n**2 - k**2)**2)


def diagonalize(z, potential, inverse_mass_half):
    """Grid Hamiltonian with zero wavefunction just beyond both grid ends."""
    step = z[1] - z[0]
    hop = KIN * inverse_mass_half / step**2
    H = np.diag(hop[:-1] + hop[1:] + potential)
    H -= np.diag(hop[1:-1], 1) + np.diag(hop[1:-1], -1)
    return np.linalg.eigh(H)


def grid_strengths(z, energies, states, n, m):
    dipoles = states.T @ (z * states[:, n - 1])
    return m / KIN * (energies - energies[n - 1]) * dipoles**2


def hard_wall_well(width, m, slope=0.0, intervals=600):
    z = np.arange(1, intervals) * width / intervals
    energies, states = diagonalize(z, slope * z, np.full(intervals, 1 / m))
    return z, energies, states


# Dipoles: quadrature of the wavefunctions against the closed form
for n, k in [(1, 2), (2, 3), (2, 5), (3, 4), (1, 3), (2, 4)]:
    integral = quad(lambda z: 2 / L * z * np.sin(n * pi * z / L)
                    * np.sin(k * pi * z / L), 0, L, epsabs=1e-11)[0]
    expected = dipole_formula(n, k, L) if (n + k) % 2 else 0.0
    assert abs(integral - expected) < 1e-8

# Closure identity: energy form of z*psi_n, evaluated symbolically
x = sp.symbols("x", real=True)
for n in (1, 2, 3):
    phi = x * sp.sqrt(2) * sp.sin(n * sp.pi * x)
    integrand = sp.expand(phi * (-sp.diff(phi, x, 2) - n**2 * sp.pi**2 * phi))
    assert abs(float(sp.integrate(integrand, (x, 0, 1))) - 1) < 1e-10

# Explicit sum of the series for three initial subbands
for n in (1, 2, 3):
    series = sum(strength_formula(n, k) for k in range(1, 20002))
    assert abs(series - 1) < 1e-9

# Diagonalization against the formula; error is of second order in grid step
z, E, states = hard_wall_well(L, mass)
for n in (1, 2, 3, 4):
    f_grid = grid_strengths(z, E, states, n, mass)
    for k in range(1, 8):
        assert abs(f_grid[k - 1] - strength_formula(n, k)) < 2e-3
    assert abs(f_grid.sum() - 1) < 1e-3
f2_grid = grid_strengths(z, E, states, 2, mass)
levels = KIN / mass * (pi * np.arange(1, 5) / L)**2
assert np.allclose(E[:4], levels, rtol=2e-4)

# Independence of width and mass
z_b, E_b, states_b = hard_wall_well(8.0, 0.043)
f2_other = grid_strengths(z_b, E_b, states_b, 2, 0.043)
assert abs(f2_other[2] - strength_formula(2, 3)) < 2e-3


# A sudden push gives the free recoil energy, shared among the levels
def push_shares(q):
    pushed = np.exp(1j * q * z) * states[:, 1]
    probability = np.abs(states.T @ pushed)**2
    return probability * (E - E[1]) / (KIN * q**2 / mass)


weak_push = push_shares(0.02 / L)
strong_push = push_shares(2.0 / L)
assert abs(weak_push.sum() - 1) < 1e-3
assert abs(strong_push.sum() - 1) < 1e-3
assert abs(weak_push[0] - strength_formula(2, 1)) < 3e-3
assert abs(weak_push[2] - strength_formula(2, 3)) < 3e-3

# Finite barriers with a different mass
h = L / 300
nodes = np.arange(-389, 390)
z_f = h * nodes
z_half = h * (np.arange(-390, 390) + 0.5)
inv_half = np.where(np.abs(z_half) < L / 2, 1 / mass, 1 / barrier_mass)
V = np.where(np.abs(nodes) > 150, barrier, 0.0)
V[np.abs(nodes) == 150] = barrier / 2
E_f, states_f = diagonalize(z_f, V, inv_half)
f2_finite = grid_strengths(z_f, E_f, states_f, 2, mass)
inv_node = (inv_half[:-1] + inv_half[1:]) / 2
mean_mass_ratio = mass * np.sum(states_f[:, 1]**2 * inv_node)
assert abs(f2_finite.sum() - mean_mass_ratio) < 1e-3
outside_3 = np.sum(states_f[np.abs(nodes) > 150, 2]**2)


def matching(theta, even):
    k_in = 2 * theta / L
    energy = KIN * k_in**2 / mass
    decay = np.sqrt(barrier_mass * (barrier - energy) / KIN)
    if even:
        return (k_in / mass * np.sin(theta)
                - decay / barrier_mass * np.cos(theta))
    return k_in / mass * np.cos(theta) + decay / barrier_mass * np.sin(theta)


for index, low, high, even in [(1, pi / 2, pi, False), (2, pi, 1.5 * pi, True)]:
    root = brentq(matching, low, high, args=(even,))
    assert abs(KIN / mass * (2 * root / L)**2 - E_f[index]) < 3e-4

# Electric field across the hard-wall well
slope = field_kv_cm * 1e5 * 1e-9                      # eV per nm
z_t, E_t, states_t = hard_wall_well(L, mass, slope)
f2_tilt = grid_strengths(z_t, E_t, states_t, 2, mass)
assert abs(f2_tilt.sum() - 1) < 1e-3
airy_length = (KIN / (mass * slope))**(1 / 3)


def wall_condition(energy):
    left = airy(-energy / slope / airy_length)
    right = airy((L - energy / slope) / airy_length)
    return left[0] * right[2] - right[0] * left[2]


for energy in E_t[:3]:
    assert wall_condition(energy - 5e-5) * wall_condition(energy + 5e-5) < 0

# Nonparabolicity: E (1 + E/gap) = hbar^2 k^2 / (2 m) with hard-wall k
E_np = gap / 2 * (np.sqrt(1 + 4 * levels / gap) - 1)

# Depolarisation shift, all sheet electrons in subband 2
step = z[1] - z[0]
running = np.cumsum(states[:, 1] * states[:, 2])
overlap_length = step * np.sum(running**2)
closed_overlap = L / (2 * pi**2) * (1 + 1 / 25)
assert abs(overlap_length / closed_overlap - 1) < 0.01
E21, E32 = levels[1] - levels[0], levels[2] - levels[1]
coulomb = const.e / const.epsilon_0 * 1e9             # eV nm
alpha = (2 * coulomb / permittivity * sheet_density_cm2 * 1e-14
         * closed_overlap / E32)
depolarisation = E32 * (np.sqrt(1 + alpha) - 1)

# Rough semiclassical escape from level 3 through a triangular barrier
escape_height = barrier - E_f[2] - slope * L / 2
assert escape_height > 0
exponent = (4 / 3 * np.sqrt(barrier_mass / KIN)
            * escape_height**1.5 / slope)
speed = np.sqrt(2 * E_f[2] * const.e / (mass * const.m_e))
escape_ps = 2 * L * 1e-9 / speed * np.exp(exponent) * 1e12
thermal_ratio = np.exp(-E21 * const.e / (const.k * temperature))

f21, f23, f25 = [strength_formula(2, k) for k in (1, 3, 5)]
z21, z32 = abs(dipole_formula(1, 2, L)), abs(dipole_formula(2, 3, L))
print(f"Well width: {L:.1f} nm; mass: {mass:.3f} m0")
for n in (1, 2, 3):
    print(f"Hard-wall E{n}: {1000 * levels[n - 1]:.2f} meV")
print(f"Gap E2-E1: {1000 * E21:.2f} meV; wavelength: {HC / E21:.2f} um")
print(f"Gap E3-E2: {1000 * E32:.2f} meV; wavelength: {HC / E32:.2f} um")
print(f"Dipole |z21|: {z21:.4f} nm; |z32|: {z32:.4f} nm")
print(f"Gap ratio (3-2)/(2-1): {E32 / E21:.4f}")
print(f"Squared-dipole ratio (3-2)/(2-1): {(z32 / z21)**2:.4f}")
print(f"Strength ratio f(2->3)/f(1->2): {f23 / strength_formula(1, 2):.4f}")
print(f"f(1->2): {strength_formula(1, 2):.4f}")
print(f"f(2->1): {f21:.4f}")
print(f"f(2->3): {f23:.4f}")
print(f"f(2->5): {f25:.4f}; f(2->7): {strength_formula(2, 7):.4f}")
print(f"Sum f(2->1)+f(2->3): {f21 + f23:.4f}")
print(f"Sum after adding f(2->5): {f21 + f23 + f25:.4f}")
total = sum(strength_formula(2, k) for k in range(1, 20002))
print(f"Sum of all terms from 2 (k to 20001): {total:.6f}")
print(f"All upward terms beyond 3: {total - f21 - f23:.4f}")
print(f"Grid diagonalization f(2->3): {f2_grid[2]:.4f}")
print(f"Same for 8 nm, 0.043 m0: {f2_other[2]:.4f}")
print(f"Free-mass convention f(2->3): {f23 / mass:.2f}; sum: {1 / mass:.2f}")
print(f"f(3->2): {strength_formula(3, 2):.4f}; "
      f"f(3->4): {strength_formula(3, 4):.4f}")
print(f"Weak push qL=0.02, energy share via 1: {weak_push[0]:.4f}")
print(f"Weak push qL=0.02, energy share via 3: {weak_push[2]:.4f}")
print(f"Energy gain / free recoil, qL=0.02: {weak_push.sum():.4f}")
print(f"Energy gain / free recoil, qL=2: {strong_push.sum():.4f}")
print(f"Barrier: {barrier:.2f} eV; barrier mass: {barrier_mass:.3f} m0")
print(f"Finite-barrier E3-E2: {1000 * (E_f[2] - E_f[1]):.1f} meV")
print(f"Finite-barrier f(2->1): {f2_finite[0]:.3f}")
print(f"Finite-barrier f(2->3): {f2_finite[2]:.3f}")
print(f"Finite-barrier sum from 2: {f2_finite.sum():.4f}")
print(f"Mean of m_well/m(z) in state 2: {mean_mass_ratio:.4f}")
print(f"Probability of level 3 in barriers, without the half cells at the interfaces: {100 * outside_3:.1f} %")
print(f"Field: {field_kv_cm:.0f} kV/cm; drop: {1000 * slope * L:.1f} meV")
print(f"Tilted-well E3-E2: {1000 * (E_t[2] - E_t[1]):.1f} meV")
print(f"Tilted-well f(2->1): {f2_tilt[0]:.3f}")
print(f"Tilted-well f(2->3): {f2_tilt[2]:.3f}")
print(f"Tilted-well f(2->4): {f2_tilt[3]:.4f}")
print(f"Tilted-well sum from 2: {f2_tilt.sum():.4f}")
print(f"Band gap for nonparabolicity: {gap:.2f} eV")
print(f"Nonparabolic E3-E2: {1000 * (E_np[2] - E_np[1]):.1f} meV")
print(f"Sheet density: {sheet_density_cm2:.1e} cm^-2; "
      f"permittivity: {permittivity:.1f}")
print(f"Depolarisation shift of 2-3 line: {1000 * depolarisation:.2f} meV")
print(f"Rough field-escape time of level 3: {escape_ps:.1e} ps")
print(f"Thermal ratio N2/N1 at {temperature:.0f} K: {thermal_ratio:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Well width: 15.0 nm; mass: 0.067 m0
Hard-wall E1: 24.94 meV
Hard-wall E2: 99.78 meV
Hard-wall E3: 224.50 meV
Gap E2-E1: 74.83 meV; wavelength: 16.57 um
Gap E3-E2: 124.72 meV; wavelength: 9.94 um
Dipole |z21|: 2.7019 nm; |z32|: 2.9181 nm
Gap ratio (3-2)/(2-1): 1.6667
Squared-dipole ratio (3-2)/(2-1): 1.1664
Strength ratio f(2->3)/f(1->2): 1.9440
f(1->2): 0.9607
f(2->1): -0.9607
f(2->3): 1.8676
f(2->5): 0.0700; f(2->7): 0.0139
Sum f(2->1)+f(2->3): 0.9069
Sum after adding f(2->5): 0.9769
Sum of all terms from 2 (k to 20001): 1.000000
All upward terms beyond 3: 0.0931
Grid diagonalization f(2->3): 1.8675
Same for 8 nm, 0.043 m0: 1.8675
Free-mass convention f(2->3): 27.87; sum: 14.93
f(3->2): -1.8676; f(3->4): 2.7224
Weak push qL=0.02, energy share via 1: -0.9607
Weak push qL=0.02, energy share via 3: 1.8675
Energy gain / free recoil, qL=0.02: 0.9999
Energy gain / free recoil, qL=2: 0.9999
Barrier: 0.30 eV; barrier mass: 0.095 m0
Finite-barrier E3-E2: 82.3 meV
Finite-barrier f(2->1): -0.963
Finite-barrier f(2->3): 1.887
Finite-barrier sum from 2: 0.9877
Mean of m_well/m(z) in state 2: 0.9878
Probability of level 3 in barriers, without the half cells at the interfaces: 9.8 %
Field: 50 kV/cm; drop: 75.0 meV
Tilted-well E3-E2: 124.5 meV
Tilted-well f(2->1): -0.938
Tilted-well f(2->3): 1.843
Tilted-well f(2->4): 0.0034
Tilted-well sum from 2: 0.9999
Band gap for nonparabolicity: 1.42 eV
Nonparabolic E3-E2: 103.5 meV
Sheet density: 1.0e+11 cm^-2; permittivity: 12.9
Depolarisation shift of 2-3 line: 1.10 meV
Rough field-escape time of level 3: 3.1e+05 ps
Thermal ratio N2/N1 at 300 K: 0.0553
ALL CHECKS PASSED
```
